# Pauli blocking of 1s excitons in a two-dimensional semiconductor

## Exercise

A monolayer semiconductor holds a dilute gas of 1s excitons. A spin-valley species consists of one conduction band and one valence band joined by an allowed optical transition, and each species contains $n$ excitons per area. The relative motion of electron and hole has the envelope $\phi(r)\propto e^{-r/a}$. The gas has no optical phase of its own, and its centre-of-mass momenta are small compared with $1/a$.

(a) Weak light adds a small coherent amplitude $\varepsilon$ of the same exciton, with the envelope held fixed. Show that Pauli blocking lowers the resulting polarization per unit of $\varepsilon$ by the fraction $16\pi na^2/7$, to first order in $na^2$.

(b) Evaluate the fraction for rough parameters of an encapsulated MoSe$_2$ monolayer with $n=5\times10^{11}\ \mathrm{cm^{-2}}$, and judge what the model leaves out.

Hartree atomic units are used in the equations ($\hbar=e=m_0=1$). The interband matrix element is taken as independent of momentum, so it cancels from the fraction.

## Hints

1. Write the exciton as a superposition of electron-hole pairs. How much polarization appears when a little of this superposition is added to a state that already contains carriers? A commutator answers this.
2. One exciton does not fill one momentum state. With what probability does it occupy the electron state $\mathbf k$?
3. The unblocked sum over momenta is the envelope at a particular point in real space.
4. In the blocked sum, use $u=k^2a^2$ as the variable.

## Solution

### The amplitude and its blocking factor

Let $a^\dagger_{\mathbf k}$ create an electron and $b^\dagger_{-\mathbf k}$ a hole of the probed species. In a sample of area $A$, an exciton at rest is created by

$$B^\dagger=\frac1{\sqrt A}\sum_{\mathbf k}\phi_k\,a^\dagger_{\mathbf k}b^\dagger_{-\mathbf k},\qquad \frac1A\sum_{\mathbf k}\phi_k^2=1,$$

with real $\phi_k$. Apart from the constant matrix element, the polarization operator is $P=\sum_{\mathbf k}b_{-\mathbf k}a_{\mathbf k}$.

Weak light adds a small coherent exciton amplitude $\varepsilon$, which changes the state by the unitary factor $e^X$ with $X=\varepsilon B^\dagger-\varepsilon^*B$. To first order,

$$\delta\langle P\rangle=\langle e^{-X}Pe^{X}\rangle-\langle P\rangle=\langle[P,X]\rangle=\varepsilon\,\langle[P,B^\dagger]\rangle .$$

The term with $B$ vanishes because $P$ and $B$ both consist of pairs of annihilation operators, and such pairs commute. The optical amplitude, meaning the polarization per unit of $\varepsilon$, is therefore $M=\langle[P,B^\dagger]\rangle$. It is not a matrix element between normalized states: blocking also lowers $\langle[B,B^\dagger]\rangle$, the weight of the added pair, and $M$ is not corrected for that.

Terms with different momenta in $P$ and $B^\dagger$ commute, since each is a product of two fermion operators acting on different states. For equal momenta, with labels dropped,

$$ba\,a^\dagger b^\dagger=(aa^\dagger)(bb^\dagger)=(1-\hat n_e)(1-\hat n_h),\qquad a^\dagger b^\dagger ba=\hat n_e\hat n_h .$$

In the first product $b$ was moved past the pair $aa^\dagger$, which costs two sign changes and hence none. In the second, $a$ was moved past $b^\dagger b$ in the same way. The difference is $1-\hat n_e-\hat n_h$, so

$$M=\frac1{\sqrt A}\sum_{\mathbf k}\phi_k\,(1-f_e-f_h),$$

where $f_e$ and $f_h$ are the mean occupations of the electron state $\mathbf k$ and the hole state $-\mathbf k$. A filled electron state blocks the creation of a pair, and so does a filled hole state. If both are filled, the factor is $-1$: the pair can only be removed. Carriers of another species do not enter, because their operators do not appear in $P$ or $B^\dagger$.

### The envelope in momentum space

Set $\phi(r)=Ce^{-r/a}$. Normalization requires

$$1=C^2\int_0^\infty 2\pi r\,e^{-2r/a}\,dr=C^2\,2\pi\,\frac{a^2}{4}\quad\Rightarrow\quad C=\phi(0)=\frac1a\sqrt{\frac2\pi}.$$

Here $a$ is the decay length of the amplitude; the probability density decays twice as fast.

For the Fourier transform, write $\lambda=1/a$ and do the radial integral first:

$$\phi_k=C\int_0^{2\pi}d\theta\int_0^\infty r\,e^{-r(\lambda+ik\cos\theta)}dr=C\int_0^{2\pi}\frac{d\theta}{(\lambda+ik\cos\theta)^2}=-C\frac{dI}{d\lambda},$$

with $I(\lambda)=\int_0^{2\pi}d\theta/(\lambda+ik\cos\theta)$. The angles $\theta$ and $\theta+\pi$ have opposite cosines, so the imaginary parts cancel and $\lambda/(\lambda^2+k^2\cos^2\theta)$ remains. The substitution $t=\tan\theta$ covers the real line twice in a full turn:

$$I=2\int_{-\infty}^{\infty}\frac{\lambda\,dt}{\lambda^2t^2+\lambda^2+k^2}=\frac{2\pi}{\sqrt{\lambda^2+k^2}} .$$

Hence $-dI/d\lambda=2\pi\lambda/(\lambda^2+k^2)^{3/2}=2\pi a^2/(1+k^2a^2)^{3/2}$, and

$$\phi_k=\frac{\sqrt{8\pi}\,a}{(1+k^2a^2)^{3/2}} .$$

For a large sample, $\frac1A\sum_{\mathbf k}\to\int\frac{d^2k}{(2\pi)^2}$. For a function of $u=k^2a^2$, the relation $k\,dk=du/(2a^2)$ gives

$$\int\frac{d^2k}{(2\pi)^2}=\int_0^\infty\frac{k\,dk}{2\pi}=\frac1{4\pi a^2}\int_0^\infty du .$$

The norm is then $\frac{8\pi a^2}{4\pi a^2}\int_0^\infty(1+u)^{-3}du=2\cdot\frac12=1$, as it must be.

### Occupations

The state $B^\dagger|0\rangle$ contains the pair $(\mathbf k,-\mathbf k)$ with probability $\phi_k^2/A$. A dilute gas of $nA$ such excitons gives

$$f_e=f_h=n\,\phi_k^2=\frac{8\pi na^2}{(1+k^2a^2)^3}.$$

Two approximations enter. The excitons are treated as independent, although exclusion also acts among them, and a moving exciton is treated as if it were at rest. Variation 2 corrects the first for excitons at rest, and Variation 1 the second.

### The two sums

The common factor $\sqrt A$ cancels from the fraction. Without blocking, the sum is the inverse Fourier transform at the origin:

$$\int\frac{d^2k}{(2\pi)^2}\,\phi_k=\phi(r=0)=\frac1a\sqrt{\frac2\pi}.$$

Light creates electron and hole at the same place, and this is the amplitude for finding them there. The blocked part, with equal contributions from electron and hole, is

$$2n\int\frac{d^2k}{(2\pi)^2}\phi_k^3=2n\,\frac{(8\pi)^{3/2}a^3}{4\pi a^2}\int_0^\infty\frac{du}{(1+u)^{9/2}}=2n\,\frac{(8\pi)^{3/2}a}{4\pi}\cdot\frac27 .$$

Divide by $\phi(0)$, using $(8\pi)^{3/2}\sqrt{\pi/2}=16\sqrt2\,\pi^{3/2}\sqrt{\pi/2}=16\pi^2$:

$$\frac{M(0)-M(n)}{M(0)}=2n\cdot\frac{16\pi^2a^2}{4\pi}\cdot\frac27=\frac{16\pi}{7}\,na^2 .$$

This proves part (a).

### Reading the result

Each carrier contributes $8\pi na^2/7$. If the electron and hole densities in the probed bands differ, but each distribution keeps the shape $\phi_k^2$, the fraction is $\frac{8\pi}7(n_e+n_h)a^2$. An exciton that shares only its electron band with the probed transition thus blocks half as much.

The contribution of one carrier is one seventh of the peak occupation $8\pi na^2$. The optical sum reaches to much larger momenta than the occupation does. The part of $\int\phi_k\,d^2k$ beyond a given $u$ is $(1+u)^{-1/2}$ of the whole, so half of the amplitude comes from $u>3$. At $u=3$ the occupation has already fallen to $1/64$ of its peak.

Extended to a fraction of one, the linear law would give $na^2=7/(16\pi)$ and a peak occupation of $3.5$, which no fermion state can have. That density sets a scale; it does not predict where the line disappears.

For a pure Coulomb attraction $1/(\kappa r)$ and reduced mass $\mu$, the exponential is an eigenfunction. The kinetic energy acting on it gives

$$-\frac1{2\mu}\left(\phi''+\frac{\phi'}r\right)=-\frac1{2\mu}\left(\frac1{a^2}-\frac1{ar}\right)\phi,$$

and its $1/r$ term cancels the attraction if $a=\kappa/(2\mu)$. This is half the Bohr radius $a_B=\kappa/\mu$ of the pair, so in terms of $a_B$ the fraction is $4\pi na_B^2/7$.

### Part (b): numbers for a monolayer

In a monolayer the attraction is weakened at short distance by the polarizability of the sheet. The Rytova-Keldysh potential describes this. In momentum space the attraction has the strength $V_q=2\pi/[q(\kappa+r_0q)]$, where $\kappa$ is the dielectric constant of the surroundings and $r_0$ the screening length. Rough values for MoSe$_2$ between layers of boron nitride are $m_e=m_h=0.7$, hence $\mu=0.35$ and total mass $M_X=1.4$, with $\kappa=4.5$ and $r_0=4$ nm.

The exponential is now a trial function. Its kinetic energy is $1/(2\mu a^2)$, because $|\nabla\phi|^2=\phi^2/a^2$. Numerical minimization of the total energy gives $a=1.048$ nm and a binding energy of 0.219 eV. With $n=0.005\ \mathrm{nm^{-2}}$,

$$na^2=0.005\times1.048^2=0.00549,\qquad \frac{16\pi}7na^2=7.181\times0.00549=0.0394 .$$

**The amplitude falls by 3.9 %**, half of it from each carrier. This holds for excitons nearly at rest; at 300 K their momenta are comparable with $1/a$, and Variation 1 gives 3.4 %. The peak occupation is 0.14, and the density scale at which the linear law would reach one is $1.3\times10^{13}\ \mathrm{cm^{-2}}$.

*The shape of the envelope.* Solving the same potential numerically in a basis of Bessel functions gives a binding energy of 0.224 eV. With this envelope the blocking fraction is 4.0 %, so the exponential costs little for excitons at rest. At 300 K the numerical envelope gives 3.6 %, against 3.4 % for the exponential.

*Unbound pairs.* For one species, with density $n_f$ of free pairs and binding energy $E_b$, the classical balance is $n_f^2/(n-n_f)=(\mu k_BT/2\pi)\,e^{-E_b/k_BT}$. At 300 K and with $E_b=0.224$ eV it puts 2.5 % of the pairs in the unbound state.

*The response of the envelope.* At a given density per species, this is the largest of the corrections computed here. The gas also blocks the scattering that binds the new pair, and exchange shifts the energies of its carriers. With $F_k=f_e+f_h$, and $\epsilon$ the photon energy measured from the gap, the linear polarization $p_k$ in a field $\mathcal E$ obeys, in unscreened Hartree-Fock form,

$$\left[\frac{k^2}{2\mu}-\int\!\frac{d^2k'}{(2\pi)^2}V_{|\mathbf k-\mathbf k'|}F_{k'}-\epsilon\right]p_k-(1-F_k)\int\!\frac{d^2k'}{(2\pi)^2}V_{|\mathbf k-\mathbf k'|}\,p_{k'}=(1-F_k)\,\mathcal E .$$

The line strength is the weight of the lowest resonance in $\sum_{\mathbf k}p_k$. To compare it with part (a), set $p_k=\sqrt{1-F_k}\,q_k$ and divide the equation by $\sqrt{1-F_k}$. The problem for $q_k$ is then symmetric and driven by $\sqrt{1-F_k}\,\mathcal E$, so a normalized eigenvector $q_k$ has a weight proportional to $\left(\sum_{\mathbf k}\sqrt{1-F_k}\,q_k\right)^2$. If $q_k$ kept the unperturbed form $\phi_k$, then $\sqrt{1-F_k}\simeq1-F_k/2$ shows that this square would fall by the fraction $\sum_{\mathbf k}F_k\phi_k/\sum_{\mathbf k}\phi_k$ to first order. That is the blocking fraction itself, not twice it, and any further loss comes from the change of $q_k$. This division depends on holding $q_k$ fixed. The state of part (a) has $p_k\propto(1-F_k)\phi_k$, that is $q_k\propto\sqrt{1-F_k}\,\phi_k$, and its normalized weight $M^2/\langle[B,B^\dagger]\rangle$ does not fall: for the exponential it rises by $\left(\frac{32\pi}5-\frac{32\pi}7\right)na^2$ to first order. The numerical $q_k$ lies much closer to $\phi_k$ than to $\sqrt{1-F_k}\,\phi_k$, which makes $\phi_k$ the useful reference. Solved numerically with the occupations of the numerical envelope, the equation gives a loss of line strength of 5.7 %, which is 1.4 times the blocking fraction for that envelope. The result of part (a) should therefore not be read as the full loss of absorption. The 5.7 % is itself an estimate, because the equation describes the gas only by its occupations. It omits screening by the gas, correlations between excitons, and the correlation of electron and hole within each exciton of the gas. The last of these can matter at the same order in density.

*The real monolayer.* The masses, $\kappa$ and $r_0$ are rough typical values, and the density is one that optical pumping can reach. The density per species is also uncertain, because excitons can scatter between valleys. If the $5\times10^{11}\ \mathrm{cm^{-2}}$ were all created in one valley and then spread evenly over two bright species, $n$ would halve and the fraction would drop to 2.0 %. Pairs with electron and hole in different species are counted through $n_e+n_h$. A measured bleaching thus depends on the division among species and on the response of the envelope, and does not by itself test the coefficient $16\pi/7$.

## Variation 1: a warm gas

*The excitons have a classical thermal distribution of centre-of-mass momentum $\mathbf Q$. Find the first correction to the blocking fraction for equal masses.*

In an exciton of momentum $\mathbf Q$, the electron carries the share $\mathbf q=\mathbf Q/2$ in addition to its relative momentum. Its occupation is therefore the average of $n\phi^2_{|\mathbf k-\mathbf q|}$, and the same holds for the hole. Write $g=\phi_k^2$ and expand to second order in $\mathbf q$. The linear term averages to zero, and isotropy gives $\langle q_iq_j\rangle=\delta_{ij}\langle q^2\rangle/2$, so

$$\langle g(\mathbf k-\mathbf q)\rangle\simeq g+\frac{\langle q^2\rangle}4\nabla_k^2g .$$

In the blocked sum, two integrations by parts move the Laplacian onto $\phi_k$. With $s=1+u$, a function of $u$ obeys $\nabla_k^2f=4a^2\,\frac{d}{du}\!\left(u\frac{df}{du}\right)$. For $f=s^{-3/2}$,

$$u\frac{df}{du}=-\frac32(s-1)s^{-5/2}=-\frac32s^{-3/2}+\frac32s^{-5/2},\qquad \nabla_k^2f=a^2\left(9s^{-5/2}-15s^{-7/2}\right).$$

Multiply by the $s^{-3}$ of $g$ and integrate over $s$ from 1 to infinity: $9\cdot\frac29-15\cdot\frac2{11}=-\frac8{11}$. The unperturbed integral is $\frac27$, so the relative change is $\frac{\langle q^2\rangle a^2}4\left(-\frac{28}{11}\right)$. Equipartition in two dimensions gives $\langle Q^2\rangle=2M_Xk_BT$, hence $\langle q^2\rangle=M_Xk_BT/2$, and

$$\frac{M(0)-M(n)}{M(0)}\simeq\frac{16\pi}7na^2\left(1-\frac7{22}M_Xk_BT\,a^2\right).$$

Thermal motion spreads the carriers to momenta where the envelope is smaller, so they block less.

In the example $M_Xk_BTa^2$ is 0.13 at 77 K. The bracket is then 0.96 and the fraction 3.8 %. At 300 K the parameter is 0.52 and the expansion gives 3.3 %, while the full thermal average, done numerically, gives 3.4 %. Classical statistics require $n\lambda^2=2\pi n/(M_Xk_BT)$ to be small. It is 0.07 at 300 K and 0.26 at 77 K. Bose statistics would lower $\langle Q^2\rangle$ by about the fraction $n\lambda^2/4$, which hardly alters the blocking fraction at either temperature.

## Variation 2: the next order in density

*All $N=nA$ excitons are at rest, in the state $(B^\dagger)^N|0\rangle$. How does exclusion among them change the linear law?*

No pair state can be filled twice, so each set of $N$ different momenta appears with a weight equal to the product of its factors $x_k=\phi_k^2/A$. Let $E_m$ be the sum of such products over all sets of $m$ momenta that avoid $\mathbf k$. Sets containing $\mathbf k$ have total weight $x_kE_{N-1}$ and the others $E_N$, so

$$f_k=\frac{x_kE_{N-1}}{E_N+x_kE_{N-1}}=\frac{\zeta x_k}{1+\zeta x_k},\qquad \zeta=\frac{E_{N-1}}{E_N}.$$

In a large sample, leaving out one momentum hardly alters $\zeta$, which can then be taken as common to all $\mathbf k$ and fixed by $\sum_{\mathbf k}f_k=N$. Put $\zeta=zA$, so that $\zeta x_k=zg$, and expand: $f=zg-z^2g^2$. The density condition is $n=z-z^2G$ with

$$G=\int\frac{d^2k}{(2\pi)^2}g^2=\frac{(8\pi a^2)^2}{4\pi a^2}\int_0^\infty\frac{du}{(1+u)^6}=\frac{16\pi a^2}5 .$$

Thus $z\simeq n+n^2G$ and $f\simeq ng\,(1+nG-ng)$. Exclusion lowers the peak and raises the tail. In the blocked sum, $g$ is averaged with weight $\phi_k^3$:

$$\langle g\rangle=8\pi a^2\,\frac{\int_0^\infty(1+u)^{-15/2}du}{\int_0^\infty(1+u)^{-9/2}du}=8\pi a^2\,\frac{2/13}{2/7}=\frac{56\pi a^2}{13}.$$

The relative correction is $n(G-\langle g\rangle)=\pi na^2\left(\frac{16}5-\frac{56}{13}\right)=-\frac{72\pi}{65}na^2$, so

$$\frac{M(0)-M(n)}{M(0)}\simeq\frac{16\pi}7na^2\left(1-\frac{72\pi}{65}na^2\right).$$

At $na^2=0.00549$ the bracket is 0.981. Evaluating the weights numerically for twenty excitons at this density, without the expansion, gives 0.982. The difference comes from the finite number, since each exciton has only nineteen partners; in a large sample the unexpanded $f_k$ gives 0.981. For excitons all at rest and at fixed envelope, the linear law is thus good to about 2 % of its own value here. If the excitons occupy different centre-of-mass states of small momentum, exchange between these states makes the correction about twice as large. In the Hartree-Fock estimate of part (b), the response of the envelope matters far more.
